# How the Dirac Hamiltonian reproduces the Schrödinger A² term: verification in Python

```python
# Result under test (Hartree units, charge -1, c = 1/alpha): in second order of
# H1 = c alpha.A on H0 = c alpha.p + beta c^2 - Z/r, the negative-energy
# intermediate states give +<A^2>/2 in the nonrelativistic limit (diamagnetic term,
# Thomson amplitude eps.eps').
# Symbols: psi = (P Omega_kappa, i Q Omega_-kappa)/r; energies without rest mass;
# gam = sqrt(kappa^2-(Z/c)^2); A = B x r/2; Em, Ep = negative/positive-energy parts
# of the second-order energy per B^2 for 1s, m_j = 1/2; E_NR = 1/(4 Z^2);
# Mm, Mp = negative/positive parts of the scattering amplitude (unit 1/m_e);
# eta = omega/c^2; xi = imaginary frequency. Radial basis: L-spinors, x = 2 Z r.
import numpy as np
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln, gamma
from scipy.constants import physical_constants as pc, fine_structure

c = 1.0 / fine_structure
NB = 100
s2 = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
I2 = np.eye(2)
O2 = np.zeros((2, 2))
al = np.array([np.block([[O2, s], [s, O2]]) for s in s2])
be = np.block([[I2, O2], [O2, -I2]])
dot = lambda m, v: np.einsum('i,ijk->jk', np.asarray(v, complex), m)
va, vb = np.array([.3, -1.1, .7]), np.array([.9, .2, -.5])
assert np.allclose(dot(al, va) @ dot(al, vb) + dot(al, vb) @ dot(al, va), 2 * va @ vb * np.eye(4))
assert np.allclose(dot(al, va) @ be + be @ dot(al, va), 0)

# ---------- angular factors by quadrature ----------
gx, gw = np.polynomial.legendre.leggauss(10)
ph1 = 2 * np.pi * np.arange(12) / 12
ct = np.repeat(gx, 12); ph = np.tile(ph1, 10); wa = np.repeat(gw, 12) * 2 * np.pi / 12
st = np.sqrt(1 - ct**2); nx, ny = st * np.cos(ph), st * np.sin(ph); eip = np.exp(1j * ph)
fld = lambda m, f: m[:, :, None] * f
sr = fld(s2[0], nx) + fld(s2[1], ny) + fld(s2[2], ct)
one = np.ones_like(ct)
op_mag = fld(s2[1], nx) - fld(s2[0], ny)          # (rhat x sigma)_z
op_sz, op_id, op_cos = fld(s2[2], one), fld(I2, one), fld(I2, ct)
partner = lambda u: -np.einsum('ijp,jp->ip', sr, u)
bra = lambda u, op, v: np.sum(wa * np.einsum('ip,ijp,jp->p', u.conj(), op, v))
Om = {-1: np.array([one / np.sqrt(4 * np.pi), 0 * one], complex)}
Om[1] = partner(Om[-1])
Om[-2] = np.array([np.sqrt(2 / 3) * np.sqrt(3 / (4 * np.pi)) * ct,
                   -np.sqrt(1 / 3) * np.sqrt(3 / (8 * np.pi)) * st * eip])
Om[2] = np.array([-np.sqrt(2 / 5) * np.sqrt(5 / (16 * np.pi)) * (3 * ct**2 - 1),
                  -np.sqrt(3 / 5) * np.sqrt(15 / (8 * np.pi)) * st * ct * eip])
odd_ang = lambda k, op: (1j * bra(Om[k], op, partner(Om[-1])), -1j * bra(partner(Om[k]), op, Om[-1]))
even_ang = lambda k, op: (bra(Om[k], op, Om[-1]), bra(partner(Om[k]), op, partner(Om[-1])))
a1, a2 = odd_ang(-1, op_mag), odd_ang(2, op_mag)
assert abs(bra(Om[1], op_id, Om[-2])) < 1e-12
assert abs(a1[0] + 2 / 3) < 1e-12 and abs(a1[1] - a1[0]) < 1e-12
assert abs(abs(a2[0])**2 - 2 / 9) < 1e-12 and abs(a2[1] - a2[0]) < 1e-12
print(f"c = {c:.6f} a.u.")
print(f"squared angular factors kappa=-1, +2: {abs(a1[0])**2:.6f}, {abs(a2[0])**2:.6f}")

# ---------- radial Dirac-Coulomb spectrum ----------
def channel(kap, Z, N):
    g = np.sqrt(kap**2 - (Z / c)**2); a = 2 * g
    x, w = roots_genlaguerre(N + 4, a - 1)
    k = np.arange(N + 1); h = np.exp(0.5 * (gammaln(k + a + 1) - gammaln(k + 1)))
    sw = np.sqrt(w)
    p = eval_genlaguerre(k[:, None], a, x[None, :]) * sw / h[:, None]
    dp = np.zeros_like(p)
    dp[1:] = -eval_genlaguerre(k[1:, None] - 1, a + 1, x[None, :]) * sw / h[1:, None]
    inv = p @ p.T
    D = p @ ((g - x / 2) * p + x * dp).T + kap * inv
    if kap < 0:
        CL = CS = np.eye(N + 1)
    else:
        CL = np.zeros((N + 1, N)); CS = np.zeros((N + 1, N))
        for n in range(1, N + 1):
            t = (np.sqrt(n * n + n * a + kap**2) - kap) / (n + a) * h[n] / h[n - 1]
            CL[n - 1, n - 1] = CS[n - 1, n - 1] = -1.0
            CL[n, n - 1], CS[n, n - 1] = t, -t
        CL, CS = np.linalg.qr(CL)[0], np.linalg.qr(CS)[0]
    nn = CL.shape[1]
    K = 2 * Z * c * CS.T @ D @ CL
    H = np.block([[-2 * Z * Z * CL.T @ inv @ CL, K.T],
                  [K, -2 * Z * Z * CS.T @ inv @ CS - 2 * c * c * np.eye(nn)]])
    e, U = np.linalg.eigh((H + H.T) / 2)
    return dict(kap=kap, Z=Z, g=g, h=h, e=e, nn=nn, P=CL @ U[:nn], Q=CS @ U[nn:],
                r=p @ (x * x * p).T / (2 * Z))

def checked(kap, Z):
    ch = channel(kap, Z, NB)
    nr = 1 if kap > 0 else 0
    sommerfeld = c * c * ((1 + (Z / c / (nr + ch['g']))**2)**-0.5 - 1)
    assert abs(ch['e'][ch['nn']] - sommerfeld) < 1e-7 * Z * Z   # no spurious level
    assert ch['e'][ch['nn'] - 1] < -2 * c * c
    return ch

def element(ch, ang, k, odd):
    # <n| r^k x (angular operator) |1s> with the analytic 1s state
    Z, g = ch['Z'], ch['g']; g1 = np.sqrt(1 - (Z / c)**2); s = g1 + k - g
    n = np.arange(1, len(ch['h']))
    t = np.concatenate([[1.0], np.cumprod((n - 1 - s) / n)])
    b = gamma(g + g1 + k + 1) * t / ch['h'] / np.sqrt(gamma(2 * g1 + 1)) / (2 * Z)**k
    P0, Q0 = np.sqrt((1 + g1) / 2), -np.sqrt((1 - g1) / 2)
    if odd:
        return ang[0] * Q0 * (ch['P'].T @ b) + ang[1] * P0 * (ch['Q'].T @ b)
    return ang[0] * P0 * (ch['P'].T @ b) + ang[1] * Q0 * (ch['Q'].T @ b)

def magnetic(Z):
    g1 = np.sqrt(1 - (Z / c)**2); e0 = c * c * (g1 - 1)
    Em = Ep = Sm = St = SM = 0.0
    for kap in (-1, 2):
        ch = checked(kap, Z); nn = ch['nn']
        v = c / 2 * element(ch, odd_ang(kap, op_mag), 1, True)
        u, w = even_ang(kap, 0.5 * op_id + 0.5 * op_sz)       # J_z + Sigma_z/2
        m = element(ch, (u / 2, -w / 2), 0, False)            # beta (J_z+Sigma_z/2)/2
        den = e0 - ch['e']
        if kap == -1:
            E1 = abs(v[nn]); den[nn] = np.inf
            assert abs(E1 - (1 + 2 * g1) / 6) < 1e-8 and abs(abs(m[nn]) - E1) < 1e-8
        Em += np.sum(abs(v[:nn])**2 / den[:nn]); Ep += np.sum(abs(v[nn:])**2 / den[nn:])
        Sm += np.sum(abs(v[:nn])**2); St += np.sum(abs(v)**2); SM += np.sum(abs(m)**2 / den)
    A2 = (2 * g1 + 1) * (2 * g1 + 2) / (24 * Z * Z)
    assert abs(St / (c * c * A2) - 1) < 2e-5                  # closure (alpha.A)^2 = A^2
    dia = g1 * (g1 + 1) * (2 * g1 + 1) / (24 * Z * Z); cross = -0.5 * E1 / (4 * c * c)
    res = abs((dia + cross + SM) / (Em + Ep) - 1)
    assert res < 2e-5 and Em > 0 > Ep                         # Gordon form of E2
    return dict(Em=Em, Ep=Ep, share=Sm / St, den=Sm / Em / (2 * c * c), dia=dia,
                cross=cross, SM=SM, res=res, nr=1 / (4 * Z * Z))

print("1s in uniform B; ratios to E_NR = 1/(4Z^2) hartree per (a.u. of B)^2")
mag = {Z: magnetic(Z) for Z in (1, 4, 8, 20, 50, 80, 100)}
for Z in (1, 20, 50, 80, 100):
    d = mag[Z]
    print(f"Z={Z}: Z*alpha={Z/c:.5f} Em/E_NR={d['Em']/d['nr']:.6f} Ep/E_NR={d['Ep']/d['nr']:.3e}")
    print(f"   neg. share of <A^2>={d['share']:.6f} mean denominator/(2c^2)={d['den']:.5f}"
          f" 1-(4/3)(Za)^2={1-4/3*(Z/c)**2:.6f}")
d = mag[80]
print(f"Z=80 Gordon terms/E_NR: beta A^2/2={d['dia']/d['nr']:.6f} cross={d['cross']/d['nr']:.6f}"
      f" M-sum={d['SM']/d['nr']:.6f}")
print(f"largest relative residual of Gordon form = {max(v['res'] for v in mag.values()):.1e}")
coef = (mag[4]['Em'] / mag[4]['nr'] - 1) / (4 / c)**2
shc = (1 - mag[4]['share']) / (4 / c)**2
slope = np.log2((mag[8]['Ep'] / mag[8]['nr']) / (mag[4]['Ep'] / mag[4]['nr']))
slopeM = np.log2(abs(mag[8]['SM'] / mag[8]['nr']) / abs(mag[4]['SM'] / mag[4]['nr']))
assert abs(coef + 4 / 3) < 5e-3 and abs(shc - 0.5) < 5e-3 and abs(slope - 4) < 0.15
assert abs(mag[8]['SM'] / mag[8]['nr']) < 3 * (8 / c)**4
print(f"Z=4: (Em/E_NR-1)/(Za)^2 = {coef:.4f}; positive share/(Za)^2 = {shc:.4f}")
print(f"power of Z (4 to 8) in Ep/E_NR = {slope:.3f}, in M-sum/E_NR = {slopeM:.3f}")
B = 10.0 / pc['atomic unit of mag. flux density'][0]
sh = mag[1]['Em'] * B * B
print(f"H at 10 T: B = {B:.5e} a.u., Em B^2 = {sh:.5e} hartree = "
      f"{sh*pc['hartree-hertz relationship'][0]/1e6:.4f} MHz")
mz = -2 * (mag[1]['Em'] + mag[1]['Ep'])
print(f"H magnetizability = {mz:.6f} a.u. = {mz*pc['atomic unit of magnetizability'][0]:.4e} J/T^2")

# ---------- filled sea: closed kappa=-1 model, Z=20 ----------
ch = channel(-1, 20, 20); nn, e = ch['nn'], ch['e']
V = ch['P'].T @ ch['r'] @ ch['Q']; V = c / 2 * a1[0].real * (V + V.T)
many = lambda k: np.sum(V[:k, k:]**2 / (e[:k, None] - e[None, k:]))   # lowest k filled
lev = lambda b: np.linalg.eigvalsh(np.diag(e) + b * V)[nn]
fd = (lev(2.0) + lev(-2.0) - 2 * lev(0.0)) / 8.0
sea = many(nn + 1) - many(nn)
blocked = np.sum(V[:nn, nn]**2 / (e[:nn] - e[nn]))
assert abs(sea / fd - 1) < 2e-4 and blocked < 0      # fourth order in B limits fd
print(f"sea model Z=20: E2(sea+1s)-E2(sea) = {sea:.6e}, diagonalization = {fd:.6e} hartree/a.u.^2")
print(f"   blocked vacuum term = {blocked:.6e} hartree/a.u.^2")

# ---------- free electron at rest ----------
def amplitude(om, th, ep, ef):
    om2 = om / (1 + om * (1 - np.cos(th)) / c**2)
    k = om / c * np.array([0, 0, 1.0]); k2 = om2 / c * np.array([np.sin(th), 0, np.cos(th)])
    Hf = lambda p: c * dot(al, p) + be * c * c
    Ef = np.sqrt(c**4 + c * c * (k - k2) @ (k - k2))
    uf = ((np.eye(4) + Hf(k - k2) / Ef) / 2)[:, :2] / np.sqrt((1 + c * c / Ef) / 2)
    out = [np.zeros((2, 2), complex), np.zeros((2, 2), complex)]
    for p, E, last, first in ((k, c * c + om, ef, ep), (-k2, c * c - om2, ep, ef)):
        ev, U = np.linalg.eigh(Hf(p))
        for j in range(4):
            proj = np.outer(U[:, j], U[:, j].conj())
            out[j // 2] += c * c * uf.conj().T @ (dot(al, last) @ proj @ dot(al, first))[:, :2] / (E - ev[j])
    return out[0], out[1], om2, Ef
pin = [np.array([1.0, 0, 0]), np.array([0, 1.0, 0])]
pout = lambda th: [np.array([np.cos(th), 0, -np.sin(th)]), np.array([0, 1.0, 0])]
sq = lambda M: 0.5 * np.trace(M.conj().T @ M).real
for ep in pin:
    for ef in pout(1.2):
        Mm, Mp, o2, Ef = amplitude(c * c, 1.2, ep, ef)
        kn = 0.25 * (c * c / o2 + o2 / c**2 - 2 + 4 * (ep @ ef)**2)
        assert abs(Ef / c**2 * sq(Mm + Mp) - kn) < 1e-9          # Klein-Nishina
        for om in (150.0, 300.0):
            Mm, Mp, o2, Ef = amplitude(om, 1.2, ep, ef); eta = om / c**2
            lead = (ep @ ef) * I2 - 0.5j * eta * dot(s2, np.cross(ef, ep))
            assert np.sqrt(sq(Mm - lead)) < 3 * eta**2 and abs(np.trace(Mp)) / 2 < 3 * eta**2
th = np.pi / 3; ep, ef = pin[0], pout(th)[0]
Mm, Mp, o2, Ef = amplitude(300.0, th, ep, ef)
assert abs(np.sqrt(sq(Mp) / sq(amplitude(150.0, th, ep, ef)[1])) - 2) < 0.1
print(f"free electron: omega = 300 hartree = {300*pc['Hartree energy in eV'][0]/1e3:.3f} keV,"
      f" eta = {300/c**2:.5f}, theta = 60 deg, in-plane")
print(f"   omega' = {o2:.3f} hartree, eps.eps' = {ep@ef:.5f}")
print(f"   scalar Mm = {np.trace(Mm).real/2:.5f}, scalar Mp = {np.trace(Mp).real/2:.2e}")
print(f"   sigma_y part: Mm = {(np.trace(s2[1]@Mm)/2).imag:.5f} i, Mp = {(np.trace(s2[1]@Mp)/2).imag:.5f} i")
sig = np.zeros(2)
for x, w in zip(gx, gw):
    t = np.arccos(x)
    for ep in pin:
        for ef in pout(t):
            Mm, Mp, o2, Ef = amplitude(0.1, t, ep, ef)
            sig += np.pi * w * (o2 / 0.1)**2 * Ef / c**2 * np.array([sq(Mm), sq(Mp)]) / c**4
a0 = pc['Bohr radius'][0]
assert abs(sig[0] / (8 * np.pi / 3 / c**4) - 1) < 1e-4 and sig[1] < 1e-8 * sig[0]
assert abs(sig[0] * a0**2 / pc['Thomson cross section'][0] - 1) < 1e-4
print(f"r_e = {1/c**2:.5e} bohr; 8 pi r_e^2/3 = {8*np.pi/3/c**4:.5e} bohr^2")
print(f"omega = 0.1 hartree: sigma from Mm = {sig[0]:.5e} bohr^2 = {sig[0]*a0**2/1e-28:.4f} barn")
print(f"   sigma from Mp alone = {sig[1]:.2e} bohr^2")

# ---------- bound electron, dipole limit, imaginary frequency ----------
def dipole(Z, xis):
    e0 = c * c * (np.sqrt(1 - (Z / c)**2) - 1); out = np.zeros((len(xis), 3))
    for kap in (1, -2):
        ch = checked(kap, Z); nn = ch['nn']; dl = ch['e'] - e0
        v2 = abs(c * element(ch, odd_ang(kap, op_sz), 0, True))**2
        z2 = abs(element(ch, even_ang(kap, op_cos), 1, False))**2
        for i, xi in enumerate(xis):
            f = 2 * dl / (dl**2 + xi**2)
            out[i] += [-np.sum((f * v2)[:nn]), -np.sum((f * v2)[nn:]), np.sum(f * z2)]
    return out
xis = (0.0, 1.0, 10.0)
dH = dipole(1, xis)
for xi, (Mm, Mp, pol) in zip(xis, dH):
    # tolerance: the kappa=+1 small-component basis converges as 6/N^3; for H this
    # error makes Mm print as 0.9999, while the converged 0.999956 rounds to 1.0000
    assert abs(Mm + Mp - xi**2 * pol) < 3e-5 and abs(Mm - 1) < 2e-4
    print(f"H, xi={xi:.0f} hartree: Mm={Mm:.4f} Mp={Mp:.4f} alpha_d={pol:.5f} bohr^3"
          f" xi^2 alpha_d={xi**2*pol:.4f}")
assert abs(dH[0, 2] - 4.5) < 1e-3 and abs(dH[2, 1]) < 0.02
d10, d20 = dipole(10, (0.0,))[0], dipole(20, (0.0,))[0]
assert abs(d10[0] + d10[1]) < 3e-5 and abs(d20[0] + d20[1]) < 3e-5
assert abs(np.log2((1 - d20[0]) / (1 - d10[0])) - 2) < 0.1
print(f"static: Z=10 Mm={d10[0]:.4f} Mp={d10[1]:.4f}; Z=20 Mm={d20[0]:.4f} Mp={d20[1]:.4f}")
print(f"(1-Mm)/(Za)^2: Z=10 {(1-d10[0])/(10/c)**2:.2f}, Z=20 {(1-d20[0])/(20/c)**2:.2f}")
print("checks complete")
```

It prints:

```
c = 137.035999 a.u.
squared angular factors kappa=-1, +2: 0.444444, 0.222222
1s in uniform B; ratios to E_NR = 1/(4Z^2) hartree per (a.u. of B)^2
Z=1: Z*alpha=0.00730 Em/E_NR=0.999929 Ep/E_NR=-1.646e-09
   neg. share of <A^2>=0.999973 mean denominator/(2c^2)=1.00001 1-(4/3)(Za)^2=0.999929
Z=20: Z*alpha=0.14595 Em/E_NR=0.971932 Ep/E_NR=-2.464e-04
   neg. share of <A^2>=0.989365 mean denominator/(2c^2)=1.00526 1-(4/3)(Za)^2=0.971599
Z=50: Z*alpha=0.36487 Em/E_NR=0.833796 Ep/E_NR=-7.850e-03
   neg. share of <A^2>=0.933701 mean denominator/(2c^2)=1.03153 1-(4/3)(Za)^2=0.822495
Z=80: Z*alpha=0.58379 Em/E_NR=0.609290 Ep/E_NR=-4.017e-02
   neg. share of <A^2>=0.829116 mean denominator/(2c^2)=1.07822 1-(4/3)(Za)^2=0.545588
Z=100: Z*alpha=0.72974 Em/E_NR=0.431060 Ep/E_NR=-8.110e-02
   neg. share of <A^2>=0.728450 mean denominator/(2c^2)=1.12270 1-(4/3)(Za)^2=0.289982
Z=80 Gordon terms/E_NR: beta A^2/2=0.643314 cross=-0.074518 M-sum=0.000324
largest relative residual of Gordon form = 4.4e-08
Z=4: (Em/E_NR-1)/(Za)^2 = -1.3327; positive share/(Za)^2 = 0.5000
power of Z (4 to 8) in Ep/E_NR = 3.986, in M-sum/E_NR = 4.000
H at 10 T: B = 4.25438e-05 a.u., Em B^2 = 4.52462e-10 hartree = 2.9771 MHz
H magnetizability = -0.499964 a.u. = -3.9452e-29 J/T^2
sea model Z=20: E2(sea+1s)-E2(sea) = 4.026656e-04, diagonalization = 4.026595e-04 hartree/a.u.^2
   blocked vacuum term = -4.027994e-04 hartree/a.u.^2
free electron: omega = 300 hartree = 8.163 keV, eta = 0.01598, theta = 60 deg, in-plane
   omega' = 297.623 hartree, eps.eps' = 0.50000
   scalar Mm = 0.49991, scalar Mp = 3.16e-05
   sigma_y part: Mm = 0.00689 i, Mp = -0.01378 i
r_e = 5.32514e-05 bohr; 8 pi r_e^2/3 = 2.37564e-08 bohr^2
omega = 0.1 hartree: sigma from Mm = 2.37561e-08 bohr^2 = 0.6652 barn
   sigma from Mp alone = 8.42e-19 bohr^2
H, xi=0 hartree: Mm=0.9999 Mp=-1.0000 alpha_d=4.49975 bohr^3 xi^2 alpha_d=0.0000
H, xi=1 hartree: Mm=0.9999 Mp=-0.2575 alpha_d=0.74241 bohr^3 xi^2 alpha_d=0.7424
H, xi=10 hartree: Mm=0.9999 Mp=-0.0076 alpha_d=0.00992 bohr^3 xi^2 alpha_d=0.9924
static: Z=10 Mm=0.9956 Mp=-0.9956; Z=20 Mm=0.9830 Mp=-0.9830
(1-Mm)/(Za)^2: Z=10 0.82, Z=20 0.80
checks complete
```
